Dear colleague,

Your two zone-centre energies fix both exchange constants of the $\Gamma$-free model of an $\alpha$-RuCl$_3$ layer. A duality shows what their difference measures.

\textbf{Model and data.} Spins $S=1/2$ (in units of $\hbar$) sit on a honeycomb lattice with bond types $\gamma=x,y,z$. Counting each bond once,
\begin{equation}
H=\sum_{\langle ij\rangle_\gamma}\left(J\,\mathbf S_i\cdot\mathbf S_j+K S_i^\gamma S_j^\gamma\right).
\end{equation}
The following data are made up for this exercise and rounded to one decimal. The order is zigzag, with moments along $\pm z$, parallel across $x$ and $y$ bonds and antiparallel across $z$ bonds. Absorption from a uniform transverse field gives $E_+=3.9\pm0.1$~meV. Neutron scattering, at a reciprocal-lattice point where the $A$ and $B$ sites scatter with different phases, gives a second level, $E_-=2.8\pm0.1$~meV. The errors are independent standard errors and include rounding.

\textbf{The duality.} Label each site by $1$, $x$, $y$ or $z$: no rotation, or a $\pi$ rotation about that axis. Crossing a $\gamma$ bond multiplies the label by $\gamma$, where two equal rotations give $1$ and two different ones give the third. A hexagon contains each bond type twice, so the labels close consistently. In rotated spins, $S_i^a=\eta_i^a\tilde S_i^a$, with $\eta_i^a=+1$ for labels $1$ and $a$, and $-1$ otherwise. Across a $\gamma$ bond, $\eta_i^a\eta_j^a$ is $+1$ for $a=\gamma$ and $-1$ for the other two components. Hence $H$ keeps its form with
\begin{equation}
\tilde J=-J,\qquad \tilde K=K+2J .
\end{equation}
At $K=-2J$ each bond becomes $-J\,\tilde{\mathbf S}_i\cdot\tilde{\mathbf S}_j$, a hidden Heisenberg magnet. For $J>0$ it is ferromagnetic: parallel rotated spins give every bond its lowest energy, $-J/4$, so this product state is an exact ground state. With rotated spins along $z$, the original spins are parallel across $z$ bonds and antiparallel across the others, which is stripy order. For $J<0$ the hidden magnet is antiferromagnetic, and N\'eel order of the rotated spins along $z$ is your zigzag pattern.

\textbf{The two levels.} I use linear spin-wave theory, the leading order in $1/S$. With $\sigma_i=\pm1$ the direction of the moment and $[x_i,p_i]=i$, set
\begin{equation}
S_i^x=\sqrt S\,x_i,\quad S_i^y=\sigma_i\sqrt S\,p_i,\quad
S_i^z=\sigma_i\left[S-\tfrac12(x_i^2+p_i^2-1)\right].
\end{equation}
At the magnetic zone centre, let $\epsilon=\pm1$ be the relative sign of the deviations $x_i$ on the $A$ and $B$ sites of one chain, and $\tau=\pm1$ that between like sites of up and down chains. The stiffnesses for $x$ and $p$, in units of $S$, are
\begin{equation}
K-J+\epsilon(2J+K)\pm\epsilon\tau J ,
\end{equation}
with the upper sign for $x$. The mode energy is $S$ times the square root of their product. For $\epsilon=+1$ the stiffnesses are twice $K$ and twice $K+J$; for $\epsilon=-1$ they are $-2J$ and $-4J$. With $S=1/2$,
\begin{equation}
E_+=\sqrt{K(K+J)},\qquad E_-=\sqrt2\,|J| .
\end{equation}
Each level is doubly degenerate ($\tau=\pm1$). The total transverse spin vanishes for $\epsilon=-1$, so your absorption line is $E_+$. Stability of the zigzag state requires positive stiffnesses, hence $J<0$ and $K>-J$. Moreover,
\begin{equation}
E_+^2-E_-^2=(K+2J)(K-J)=\tilde K\,(K-J),
\end{equation}
and $K-J>0$. The sign of $E_+-E_-$ is therefore the sign of $\tilde K$, and the levels merge at the hidden Heisenberg point.

\textbf{Inversion.} The signs just found select
\begin{equation}
J=-\frac{E_-}{\sqrt2},\qquad K=\frac{-J+\sqrt{J^2+4E_+^2}}{2};
\end{equation}
the other root for $K$ is negative. Your data give $J=-1.98$~meV and $K=5.01$~meV, so $\tilde J=1.98$~meV and $\tilde K=1.05$~meV.

\textbf{Errors.} Let $R=K+(K+J)$. Differentiating $K^2+JK=E_+^2$ and using $dJ=-dE_-/\sqrt2$,
\begin{align}
dK&=\frac{2E_+\,dE_++K\,dE_-/\sqrt2}{R},\\
d\tilde K&=\frac{2E_+\,dE_+-(R+K+J)\,dE_-/\sqrt2}{R}.
\end{align}
Adding the independent contributions in quadrature gives, to first order, $\sigma_J=0.07$~meV, $\sigma_K=0.11$~meV and $\sigma_{\tilde K}=0.14$~meV. Since $E_-$ enters both constants, their errors are correlated:
\begin{equation}
\mathrm{cov}(J,K)=-\frac{K\sigma_-^2}{2R},
\end{equation}
where $\sigma_-$ is the error of $E_-$. The correlation coefficient is $-0.41$. Treating $J$ and $K$ as independent would inflate $\sigma_{\tilde K}$ to $0.18$~meV.

Within this model, $\tilde K$ is positive by more than five standard errors. Your zigzag magnet is thus the dual of a N\'eel magnet with a residual antiferromagnetic Kitaev term, and the data place it away from the hidden Heisenberg point.

With best wishes,\\
your colleague in theory